Question

How does the error left by a MOS switch depend on how fast its gate falls?

I am modelling an n-channel reset transistor that connects the 2 fF sense node of a pixel to a fixed reset voltage. If I put half of the channel charge on the node when the transistor turns off, I get a voltage step that does not depend on the fall time of the gate. But during a slow fall the transistor still conducts, so it should return part of that charge to the supply. How do I calculate the step for a finite ramp, where does the half come from, and how large is the step on my node?

Answer

The step is set by two competing currents. The falling gate drives negative charge onto the node, and the channel, whose conductance shrinks as the gate falls, carries that charge away. The eight problems below set up this balance, solve it and apply it to your node.

Model and notation

The channel has width W and length L. Its end x = 0 is tied to an ideal voltage source V_S. Its end x = L is tied to the hold node, whose voltage is V_S + v, so v is the error. The gate voltage V_G = V_H − Ut falls from V_H to V_L at a constant rate U > 0. The threshold voltage V_T and the mobility μ are constants. The overdrive, measured from the source, is

u = V_G − V_S − V_T = V₀ − Ut,  with V₀ = V_H − V_S − V_T.

We take V₀ > 0 and V_L < V_S + V_T, so the switch starts on and ends off. The node has settled before the ramp begins: v = 0 at t = 0.

Cox′ is the gate capacitance per area, and Cox = Cox′WL is the total gate-to-channel capacitance. Cov is the overlap capacitance between the gate and the hold node. C is the whole capacitance of the hold node with the channel off; it includes Cov, and the rest of it goes to fixed potentials. All of these are constants, and b = μCox′W/L.

We use the gradual-channel model with drift current, and omit subthreshold current, leakage, charge loss to the substrate and noise. Let ψ(x, t) be the channel potential measured from V_S. The mobile charge per length ρ and the conventional current I, counted positive towards the hold node, are

ρ = −WCox′(u − ψ),  I = −μWCox′(u − ψ) ∂ψ/∂x.  (1)

Square brackets after ∫ contain the limits of integration.

Problem 1. Where does the half come from?

Find the current I(L) that the channel delivers to the hold node. For the stored charge, assume the straight potential profile ψ = vx/L.

Solution. Charge conservation reads ∂I/∂x = −∂ρ/∂t. Multiply it by x/L and integrate along the channel. Integration by parts on the left gives

I(L) = (1/L) ∫[0, L] I dx − dQ/dt,  where Q = ∫[0, L] (x/L) ρ dx.

The first term does not depend on the shape of the profile, because (u − ψ) ∂ψ/∂x is the x derivative of uψ − ψ²/2, and ψ runs from 0 to v. It equals −b(uv − v²/2).

For the straight profile the weighted charge is Q = −Cox(u/2 − v/3). With du/dt = −U we obtain

I(L) = −b(uv − v²/2) − Cox U/2 − (Cox/3) dv/dt.  (2)

The half is the mean of the weight x/L over a uniformly charged channel. It fixes the rate at which the gate pushes channel charge towards the node. How much of that charge stays there depends on the first term, the conduction current.

Problem 2. The equation of the node

Obtain a linear differential equation for v while the switch conducts.

Solution. The charge on the node is Cv − Cov V_G plus a constant, and it changes at the rate I(L). Since dV_G/dt = −U,

C dv/dt + Cov U = I(L).  (3)

Inserting (2) gives

(C + Cox/3) dv/dt = −b(uv − v²/2) − (Cov + Cox/2)U.

Now take two further premises, Cox/3 ≪ C and |v| ≪ u, and define the coupling capacitance Cc = Cov + Cox/2. Then

C dv/dt = −buv − Cc U.  (4)

This is a capacitor C, drained by a constant current Cc U and connected to the source through a conductance bu that falls linearly in time. The model uses (4) over the whole interval from u = V₀ to u = 0 and treats the channel as absent afterwards. Problem 6 expresses the premises as conditions on the parameters.

Problem 3. How much of an injected charge survives?

A small charge is placed on the node when the overdrive is u′. What fraction of it is left when the overdrive has fallen to u?

Solution. Equation (4) is linear, so the extra voltage δv produced by this charge obeys the equation without the driving term, C d(δv)/dt = −bu δv. With dt = −du/U this becomes

d(ln δv) = [b/(UC)] u du.

Integrating from u′ down to u gives the surviving fraction

exp[−(u′² − u²)/w²],  where w = √(2UC/b).  (5)

At the end of conduction, u = 0, the fraction is exp(−u′²/w²). The voltage w therefore divides the ramp into two parts. Charge injected at an overdrive well above w is returned to the source, and charge injected well below w stays on the node.

Problem 4. The error built up during conduction

Find v during the ramp, and its value v_on at the moment when the channel turns off.

Solution. While the overdrive falls by a small amount Δu′, a time Δu′/U passes, and the driving term of (4) puts a charge −Cc Δu′ on the node. Weight each such charge with (5), divide by C and add the contributions:

v(u) = −(Cc/C) ∫[u, V₀] exp[−(u′² − u²)/w²] du′.  (6)

With the error function erf z = (2/√π) ∫[0, z] exp(−s²) ds, this is

v(u) = −(Cc/C)(√π/2) w exp(u²/w²) [erf(V₀/w) − erf(u/w)].

It vanishes at u = V₀, as the initial condition requires. Setting u = 0 and inserting w and Cc gives the central result:

v_on = −[(Cov + Cox/2)/C] √(πUC/(2b)) erf(V₀ √(b/(2UC))).  (7)

The error function appears because the conductance falls linearly in time. Its time integral is then quadratic in the overdrive, and the surviving fraction is a Gaussian.

Problem 5. Fast and slow ramps

Write (7) in terms of one dimensionless variable and find its two limits.

Solution. Define

z = V₀/w = √(U₁/U),  where U₁ = bV₀²/(2C).

Thus U₁ is the fall rate at which z = 1. Substituting u′ = V₀s in (6) at u = 0 gives

v_on = −(Cc V₀/C) f(z),  f(z) = ∫[0, 1] exp(−z²s²) ds = √π erf(z)/(2z).  (8)

The total charge injected during conduction is −Cc V₀, so f is the fraction of it that stays on the node. The integrand decreases with z. Hence f falls steadily from 1 to 0, and a slower ramp gives a smaller error.

For a fast ramp, U ≫ U₁, expanding the integrand gives f = 1 − z²/3 + …, and

v_on → −(Cov V₀ + Cox V₀/2)/C.

This is your estimate, half of the initial channel charge −Cox V₀, together with the charge coupled through the overlap during conduction.

For a slow ramp, U ≪ U₁, erf z tends to 1, and

v_on → −Cc √(πU/(2bC)).  (9)

The error now grows as √U and falls as 1/√C. It does not depend on V₀, because the charge injected early in the ramp has been returned to the source. Since f < 1 and erf z < 1, each of the two limits is an upper bound on |v_on| at every fall rate.

Problem 6. What do the premises require?

The condition |v| ≪ u and the straight profile both need a large enough overdrive. Find the overdrives at which they cease to hold, and bound the first-order effect of the dropped term bv²/2 on v_on.

Solution. Put u′ = u + r in (6):

v(u) = −(Cc/C) ∫[0, V₀ − u] exp[−(2ur + r²)/w²] dr.

As u falls, the range and the integrand both grow, so |v| ≤ |v_on| throughout conduction. By Problem 5, |v_on| is below both (Cc/C)V₀ and (Cc/C)(√π/2)w. Therefore |v| can reach u no earlier than at u = (Cc/C) min(V₀, w).

For the profile, replace u − ψ by u in the current of (1) and apply charge conservation:

∂ψ/∂t + U = μu ∂²ψ/∂x².

In the quasi-static approximation, which drops ∂ψ/∂t, the solution with the given end values is

ψ = vx/L − Ux(L − x)/(2μu).

The profile sags below the straight line by UL²/(8μu) at the middle of the channel. This sag equals u at the overdrive

u_q = L √(U/(8μ)) = (w/4) √(Cox/C),

where L²/μ = Cox/b was used. For u ≫ u_q the sag is small compared with u.

The integral for v_on collects its value over a range of overdrive of order min(V₀, w). The two final intervals just found are short compared with that range if

Cc ≪ C  and  u_q ≪ min(V₀, w).  (10)

These are the conditions under which we use (7). The first includes Cox/3 ≪ C, because Cox/3 < Cc.

Finally, treat bv²/2 as an extra current into the node, with v taken from (6), and weight it with (5). Its first-order contribution at u = 0 is

Δv = ∫[0, V₀] (v²/w²) exp(−u²/w²) du.

Here v²/w² < (π/4)(Cc/C)², and the Gaussian alone integrates to (C/Cc)|v_on|. It follows that

0 < Δv < (π/4)(Cc/C) |v_on|.  (11)

Problem 7. The rest of the ramp

Find the total error when the gate has reached V_L. Then find how it changes with the threshold voltage at fixed V_H, V_L, V_S and U.

Solution. With the channel off, I(L) = 0, and (3) reduces to C dv/dt = −Cov U. The gate still has to fall from V_S + V_T to V_L, which adds

v_off = −(Cov/C)(V_S + V_T − V_L).  (12)

This part does not depend on U. The total error is

v_tot = v_on + v_off.  (13)

Raising V_T lowers V₀ by the same amount and lengthens the fall in (12). Differentiating (6) with respect to its upper limit at u = 0 gives ∂v_on/∂V₀ = −(Cc/C) exp(−z²), so

∂v_tot/∂V_T = [Cc exp(−z²) − Cov]/C.  (14)

The same expression gives ∂v_tot/∂V_S, since V_S and V_T enter through their sum. As U increases, this slope rises steadily from −Cov/C to Cox/(2C). For Cov > 0 it passes through zero once, at z² = ln(Cc/Cov), that is, at the fall rate

U₂ = U₁/ln(1 + Cox/(2Cov)).  (15)

At this rate a small change of threshold changes the two parts of the error by equal and opposite amounts.

Problem 8. The pixel reset transistor

The sense node has C = 2 fF and is reset to V_S = 2 V. The gate falls from V_H = 3 V to V_L = 0 V in a time T, so U = (V_H − V_L)/T. For the transistor take the assumed values W = 0.2 µm, L = 0.3 µm, Cox′ = 4 fF/µm², μ = 300 cm²/(V s), V_T = 0.5 V and Cov = 0.04 fF. All results below belong to this model transistor.

(a) Find the error for fall times from 0.3 ns to 100 ns, also as an equivalent number of electrons N = C|v_tot|/q, where q is the elementary charge.
(b) Evaluate the conditions (10) and the bound (11).
(c) Find a fall time that keeps |v_on| below 5 mV.
(d) Find the fall time at which the reset level is insensitive to a small change of threshold.

Solution. (a) The derived parameters are

Cox = 0.240 fF,  Cc = 0.160 fF,  b = 80 µA/V²,
V₀ = 0.500 V,  U₁ = 5 V/ns.

The rate U₁ corresponds to T = 0.600 ns. The fast limit of |v_on| is Cc V₀/C = 40 mV, and (12) gives v_off = −50 mV at every fall time.

For T = 10 ns the fall rate is U = 0.300 V/ns. Then w = 122 mV and z = 4.08, so a fraction f = 0.217 of the injected charge survives. Equation (7) gives v_on = −8.68 mV. The same steps over the whole range give:

T = 0.3 ns:  z = 0.707,  v_on = −34.2 mV,  v_tot = −84.2 mV,  N = 1051
T = 1 ns:  z = 1.29,  v_on = −25.6 mV,  v_tot = −75.6 mV,  N = 944
T = 3 ns:  z = 2.24,  v_on = −15.8 mV,  v_tot = −65.8 mV,  N = 822
T = 10 ns:  z = 4.08,  v_on = −8.68 mV,  v_tot = −58.7 mV,  N = 733
T = 100 ns:  z = 12.9,  v_on = −2.75 mV,  v_tot = −52.7 mV,  N = 658

Half of the channel charge alone would lower the node by 30 mV, and the overlap acting over the full gate swing by another 60 mV. Their sum, 90 mV, is the fast limit of |v_tot|. Slowing the ramp brings |v_tot| down towards 50 mV, the part coupled in after the channel has turned off. This part exceeds |v_on| at every fall time, because it exceeds the fast limit of |v_on|.

(b) The ratios are Cc/C = 0.0800 and u_q/w = 0.0866, both independent of T. The ratio u_q/V₀ is largest for the fastest ramp in the list, where it is 0.122. By (11), the first-order effect of the dropped v² term is less than 6.28% of |v_on|.

(c) Equation (9) is an upper bound on |v_on|. To keep |v_on| below a value v_max it is therefore sufficient that

U ≤ 2bC v_max²/(πCc²).

For v_max = 5 mV this gives U ≤ 0.0995 V/ns, or T ≥ 30.2 ns. At that rate z = 7.09, which is in the slow regime, where halving v_on takes four times the fall time.

(d) By (14), a threshold higher by 10 mV raises the reset level by 0.285 mV at T = 0.3 ns and lowers it by 0.200 mV at T = 10 ns, to first order. Equation (15) places the zero between them, at U₂ = 3.61 V/ns, or T = 0.832 ns. With that fall time the sense node ends 77.2 mV below the reset voltage, and pixels that differ slightly in threshold end at the same level to first order in that difference.